Dear colleague,

The statement that the error of a pseudo-orbital in the Slater integral $F^0$ comes from inside the core radius rests on norm conservation. Below I show you the step at which that assumption is used, remove it, and work out the correction for a model of the oxygen 2p orbital with core radii of 1.2 and 1.6 bohr.

**The integral in terms of enclosed charge**

I use Hartree atomic units and convert energies to eV for the numbers. An orbital is $u(r)Y_{lm}/r$ with a real radial function $u$. Its radial density is $n=u^2$, and its enclosed charge, counted in electrons, is $Q(r)=\int_0^r n\,dr'$. The label AE marks the all-electron orbital, normalised to $Q(\infty)=1$, and PS marks the pseudo-orbital. The orbitals are frozen: I compare integrals over given functions, with no self-consistent readjustment.

For two radial densities $a$ and $b$, write

$$\langle a,b\rangle=\int_0^\infty\!\!\int_0^\infty\frac{a(r)\,b(r')}{r_>}\,dr\,dr',$$

where $r_>$ is the larger of $r$ and $r'$. The monopole Slater integral is $F^0_{ij}=\langle n_i,n_j\rangle$. For $N$ electrons in one shell the monopole repulsion is $\tfrac12N(N-1)F^0$, whose second difference in $N$ is $F^0$. An error in $F^0$ therefore passes one to one into the monopole part of $E(N+1)+E(N-1)-2E(N)$, which you know as the ionisation energy minus the electron affinity.

Insert $1/r_>=\int_{r_>}^\infty ds/s^2$ and do the $s$ integral last. At fixed $s$, both $r$ and $r'$ run from zero to $s$, so

$$F^0_{ij}=\int_0^\infty\frac{Q_i(s)\,Q_j(s)}{s^2}\,ds. \tag{1}$$

The same step gives the potential energy of another electron in the spherical charge of orbital $j$:

$$V_j(r)=\int_0^\infty\frac{n_j(r')}{r_>}\,dr'=\int_r^\infty\frac{Q_j(s)}{s^2}\,ds. \tag{2}$$

This potential is positive and does not increase with $r$. Neither (1) nor (2) has used the normalisation.

**Where norm conservation enters**

I take one core radius $r_c$ for both orbitals and make two separate assumptions. The first is tail matching: $u^{\rm PS}=u^{\rm AE}$ for $r\ge r_c$. The second is norm conservation: the deficit

$$q_i=Q_i^{\rm AE}(r_c)-Q_i^{\rm PS}(r_c)$$

is zero. Tail matching makes the two enclosed charges grow at the same rate beyond $r_c$, so they differ there by a constant:

$$Q_i^{\rm PS}(r)=Q_i^{\rm AE}(r)-q_i,\qquad r\ge r_c. \tag{3}$$

Norm conservation enters at this point, by setting the constant to zero. The integrands of (1) then agree beyond $r_c$, and the mismatch $F^{0,\rm PS}_{ij}-F^{0,\rm AE}_{ij}$ reduces to the interior term

$$\Delta_{\rm in}=\int_0^{r_c}\frac{Q_i^{\rm PS}Q_j^{\rm PS}-Q_i^{\rm AE}Q_j^{\rm AE}}{r^2}\,dr. \tag{4}$$

Since $Q/r^2$ is the magnitude of the electric field of the spherically averaged charge, the two assumptions together say that this monopole field is unchanged outside the core sphere. They do not fix it inside, which is why (4) survives.

**The correction when the norm is not conserved**

Keep tail matching and allow $q_i\neq0$. By (3), the product of enclosed charges changes beyond $r_c$ by $-q_iQ_j^{\rm AE}-q_jQ_i^{\rm AE}+q_iq_j$. Dividing by $r^2$ and integrating with the help of (2) gives an exterior term,

$$\Delta_{\rm out}=-q_iV_j^{\rm AE}(r_c)-q_jV_i^{\rm AE}(r_c)+\frac{q_iq_j}{r_c}. \tag{5}$$

The full mismatch is $\Delta_{\rm in}+\Delta_{\rm out}$, for a deficit of any size. The exterior term depends on the pseudo-orbitals through their deficits alone.

The interior term changes too, because the missing charge has to be taken from somewhere. To find the whole first correction I specialise to one shell, $i=j$, and start from a norm-conserving orbital $u_{\rm NC}$. Call its Slater integral $F_{\rm NC}$, its mismatch (4) $\Delta_{\rm NC}$, and its potential (2) $V$. For $r\ge r_c$ this $V$ equals $V^{\rm AE}$.

Deform the orbital to $u_{\rm NC}+\epsilon w$, where $w$ vanishes for $r\ge r_c$. Define

$$B=\int_0^{r_c}u_{\rm NC}\,w\,dr,\qquad C=\int_0^{r_c}w^2\,dr,$$

and assume $B\ne0$. The density changes by $\delta n=2\epsilon u_{\rm NC}w+\epsilon^2w^2$, so the deficit is $q=-2B\epsilon-C\epsilon^2$. On the branch through $\epsilon=0$ this gives $\epsilon=-q/(2B)+O(q^2)$. In terms of two shapes of unit integral, $p=u_{\rm NC}w/B$ and $p_2=w^2/C$, the density change is

$$\delta n=-q\,p+C\epsilon^2\,(p_2-p).$$

Thus $p$ is the distribution from which the charge is removed at first order. Because the Slater integral is quadratic in the density, its value at deficit $q$ is

$$F(q)=F_{\rm NC}+2\int_0^{r_c}\delta n\,V\,dr+\langle\delta n,\delta n\rangle.$$

Collecting powers of $q$ gives

$$F(q)-F_{\rm NC}=-2q\bar V+\kappa q^2+O(q^3), \tag{6}$$

with

$$\bar V=\int_0^{r_c}pV\,dr,\qquad \kappa=\langle p,p\rangle+\frac{C}{2B^2}\int_0^{r_c}(p_2-p)\,V\,dr. \tag{7}$$

The first correction is $-2q\bar V$: the missing charge times the potential at the place it came from, counted once for each of the two electrons. By (5), the part $-2qV(r_c)$ arises outside the sphere. The rest, $-2q[\bar V-V(r_c)]$, is the change of the interior term.

If $p$ is nowhere negative, $\bar V$ is a weighted mean of a function that does not increase, and

$$V(r_c)\le\bar V\le V(0). \tag{8}$$

For such a deformation a positive deficit lowers $F^0$ at first order by at least $2qV(r_c)$, an amount you can compute from the all-electron orbital without constructing any pseudo-orbital.

**Putting the charge back**

The deformed orbital holds $1-q$ electrons. One way to restore the charge is to renormalise, dividing the density by $1-q$ and hence the Slater integral by $(1-q)^2$. With (6),

$$\frac{F(q)}{(1-q)^2}-F_{\rm NC}=2q\,(F_{\rm NC}-\bar V)+O(q^2). \tag{9}$$

Here $F_{\rm NC}=\int_0^\infty u_{\rm NC}^2V\,dr$ is the mean of $V$ over the whole orbital, so (9) describes charge moved from the distribution $p$ to the orbital at large. Renormalising gives up tail matching, since it multiplies the tail by $(1-q)^{-1/2}$.

A second way is to add a compensation density $q\,g(r)$, where $g$ has unit integral and vanishes outside the sphere. The enclosed charge beyond $r_c$ then returns to its all-electron value, the exterior term disappears, and (4) holds again with the compensated $Q^{\rm PS}$. The density now differs from the norm-conserving one by $q(g-p)+O(q^2)$, so

$$F_{\rm comp}-F_{\rm NC}=2q\,(V_g-\bar V)+O(q^2),\qquad V_g=\int_0^{r_c}gV\,dr. \tag{10}$$

In both (9) and (10), a difference of two mean potentials replaces the potential itself. The choice $g=p$ cancels the first-order term.

**A model of the oxygen 2p orbital**

For the all-electron orbital I take a single Slater function,

$$u^{\rm AE}(r)=\left[\frac{(2\zeta)^5}{24}\right]^{1/2}r^2e^{-\zeta r},$$

with an assumed exponent $\zeta$ of 2.2 per bohr. All numbers below belong to this model and to the pseudo-orbital form chosen next. With $y=2\zeta r$, integration gives

$$Q^{\rm AE}=1-e^{-y}\left(1+y+\frac{y^2}{2}+\frac{y^3}{6}+\frac{y^4}{24}\right),$$

$$V^{\rm AE}=\frac1r\left[1-e^{-y}\left(1+\frac{3y}{4}+\frac{y^2}{4}+\frac{y^3}{24}\right)\right].$$

Equation (1) then yields $F^{0,\rm AE}=93\zeta/256$, which is 21.7 eV.

Inside the sphere set $x=r/r_c$, $t=1-x^2$, $z=\zeta r_c$ and $u_c=u^{\rm AE}(r_c)$. The all-electron function becomes $u_cx^2\exp[z(1-\sqrt{1-t})]$. For the pseudo-orbital I keep the expansion of the exponential through $t^2$ and add a cubic term with a free coefficient:

$$u_\lambda=u_cx^2\left[1+\frac z2\,t+\frac{z(z+1)}{8}\,t^2+\lambda t^3\right].$$

Since $t$ vanishes linearly at $r_c$, the value, slope and curvature match there for every $\lambda$. Changing $\lambda$ is a deformation of the kind used above, with $w=u_cx^2t^3$.

Let $u_0$ be the function with $\lambda=0$, and put $S=\int_0^{r_c}u_0^2\,dr$ and $B_0=\int_0^{r_c}u_0w\,dr$. The charge inside the sphere is $S+2B_0\lambda+C\lambda^2$. For a prescribed deficit I take the larger root,

$$\lambda(q)=\frac{\sqrt{B_0^2+C\,[Q^{\rm AE}(r_c)-q-S]}-B_0}{C}.$$

The norm-conserving orbital has $\lambda=\lambda(0)$, which is positive at both radii. Every term in the bracket of $u_\lambda$ is then non-negative, so the orbital has no node, $p$ is nowhere negative, and (8) applies. Equations (2), (4) and (7) give the following values.

| Quantity | $r_c$ = 1.2 bohr | $r_c$ = 1.6 bohr |
|---|---|---|
| Charge inside the sphere, $Q^{\rm AE}(r_c)$ | 0.607 | 0.831 |
| $\lambda(0)$ | 2.50 | 5.83 |
| Mismatch $\Delta_{\rm NC}$ (eV) | −0.204 | −0.874 |
| $V(r_c)$ (eV) | 20.6 | 16.5 |
| $\bar V$ (eV) | 26.4 | 23.8 |
| $V(0)$ (eV) | 28.7 | 27.0 |
| $\kappa$ (eV) | 37.8 | 29.0 |

With the norm conserved, the pseudo-orbital underestimates $F^0$ by 0.94 percent at the smaller radius and by 4.0 percent at the larger.

**How large the correction is**

Take an assumed deficit $q$ of 0.01 electron. For the compensation density assume a uniformly charged ball, $g=3r^2/r_c^3$. Each entry below is a change in meV, to be added to $\Delta_{\rm NC}$. The full change is obtained from (4) and (5) with the orbital at $\lambda(q)$, without expanding in $q$.

| Change of $F^0$ (meV) | $r_c$ = 1.2 bohr | $r_c$ = 1.6 bohr |
|---|---|---|
| First correction, $-2q\bar V$ | −529 | −477 |
| Its exterior part, $-2qV(r_c)$ | −412 | −330 |
| Second order, $\kappa q^2$ | 3.78 | 2.90 |
| Full change | −525 | −474 |
| Renormalised, first order, from (9) | −98.0 | −59.5 |
| Compensated, first order, from (10) | −50.0 | −67.7 |

The first correction has the same sign as $\Delta_{\rm NC}$. It is 2.6 times that mismatch at the smaller radius and 0.55 times it at the larger. The second-order term is 0.72 and 0.61 percent of the first correction in magnitude. If you applied (4) by itself to these orbitals, you would miss the exterior part, which is 78 and 69 percent of the first correction. Either way of restoring the charge brings the first-order change below a quarter of its unrestored magnitude, and below $|\Delta_{\rm NC}|$, at both radii.

The first correction equals the norm-conserving mismatch at the deficit

$$q_*=\frac{|\Delta_{\rm NC}|}{2\bar V},$$

which is 0.0039 electron at 1.2 bohr and 0.018 electron at 1.6 bohr. The smaller sphere has the smaller mismatch and the larger $\bar V$, so on both counts it takes less missing charge to match the error that (4) describes.

You can also discard the norm condition altogether by setting $\lambda=0$, which leaves the matching of value, slope and curvature intact. The deficits are then 0.161 and 0.381 electron at the smaller and larger radius. The first correction gives −8.52 and −18.2 eV. Adding $\kappa q^2$ gives −7.54 and −14.0 eV, against full changes of −7.54 and −14.0 eV. At both radii the full change is more than ten times $\Delta_{\rm NC}$ in magnitude.

**The same step for higher multipoles**

The integral $F^k$ has the kernel $r_<^k/r_>^{k+1}$, where $r_<$ is the smaller of the two radii. This kernel equals $(2k+1)(rr')^k\int_{r_>}^\infty s^{-2k-2}\,ds$, so for one shell

$$F^k=(2k+1)\int_0^\infty\frac{M_k(s)^2}{s^{2k+2}}\,ds,\qquad M_k(s)=\int_0^s r^k\,n\,dr.$$

With tail matching and a moment deficit $m_k=M_k^{\rm AE}(r_c)-M_k^{\rm PS}(r_c)$, the argument that led to (5) gives

$$\Delta^k_{\rm out}=-2(2k+1)\,m_k\int_{r_c}^\infty\frac{M_k^{\rm AE}(s)}{s^{2k+2}}\,ds+\frac{m_k^2}{r_c^{2k+1}}. \tag{11}$$

The exchange integral $G^k_{ij}$ obeys the same two formulas with $n$ replaced by $u_iu_j$. The exterior term vanishes when the corresponding moment is conserved, but norm conservation is the single condition $m_0=q=0$.

For the two norm-conserving orbitals of the model, $m_2$ is −0.0148 and −0.0751 bohr², and (11) gives exterior errors in $F^2$ of 0.235 and 0.452 eV at 1.2 and 1.6 bohr. In these orbitals, conserving the norm removes the exterior error from your $F^0$ and leaves one in your $F^2$.